# A gap state does not prove a threefold atom: a numerical check

```python
"""
Result under test: a gap state does not prove a threefold atom.
Two hybrids of energy e coupled by -V have levels e-V and e+V; both lie
in a gap of half-width g centred on e exactly when V < g.

Symbols (energies in eV):
  V effective coupling of the two hybrids, g half the band gap
  D half the difference of the effective orbital energies, S their overlap
  U repulsion in one effective orbital, W repulsion between the two
  (in a host, these orbitals spread beyond the bare hybrids)
  t1 normal bond, t2 coupling of hybrids on one atom, t weakened bond
The host is a ring of atoms, each with two hybrids and two neighbours.
The interacting pair is solved in its full 16-state space.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.linalg import eigh
from scipy.optimize import brentq

gap = 1.10
g = gap / 2
V = 0.25
U = 0.50
temperature = 300.0
kT = boltzmann * temperature / charge
t1 = 3.00
t2 = t1 - g
bond_length = 0.235   # nm, rough silicon value

# ---------- Two hybrids without repulsion ----------
def two_levels(coupling, half_difference=0.0, energy=0.0):
    return np.linalg.eigvalsh([[energy + half_difference, -coupling],
                               [-coupling, energy - half_difference]])

rng = np.random.default_rng(4)
outcomes = set()
for _ in range(2000):
    v, d = rng.uniform(0, 0.9), rng.uniform(0, 0.4)
    shift = rng.uniform(-0.3, 0.3)
    both_inside = bool(np.all(np.abs(two_levels(v, d) - shift) < g))
    assert both_inside == bool(np.hypot(v, d) < g - abs(shift))
    outcomes.add(both_inside)
assert outcomes == {True, False}
for v in np.linspace(0.01, 1.0, 60):
    assert bool(np.all(np.abs(two_levels(v)) < g)) == bool(v < g)
pair_levels = two_levels(V)

overlap = 0.10
site_energy = -5.0
off_diagonal = site_energy * overlap - V
overlap_levels = eigh([[site_energy, off_diagonal],
                       [off_diagonal, site_energy]],
                      [[1, overlap], [overlap, 1]],
                      eigvals_only=True) - site_energy
assert np.allclose(overlap_levels, [-V/(1+overlap), V/(1-overlap)])

D = 0.10
unequal_levels, unequal_states = np.linalg.eigh([[D, -V], [-V, -D]])
larger_share = np.max(unequal_states[:, 0]**2)
assert np.isclose(larger_share, (1 + D/np.hypot(D, V))/2)

# ---------- Weakened bond in a host ring ----------
def ring_solution(weak_bond, atoms=300):
    size = 2 * atoms
    h = np.zeros((size, size))
    for atom in range(atoms):
        left, right = 2*atom, 2*atom + 1
        h[left, right] = h[right, left] = -t2
        following = (right + 1) % size
        bond = weak_bond if atom == atoms - 1 else t1
        h[right, following] = h[following, right] = -bond
    return np.linalg.eigh(h)

def host_level(t):
    total = t + t1**2/t
    return (total - np.sqrt(total**2 - 4*(t1**2 - t2**2)))/2

def inside_indices(energies):
    return np.flatnonzero(np.abs(energies) < g - 1e-6)

def ring_bond_order(states):
    filled = states[:, :states.shape[0]//2]
    return 2*np.sum(filled[0]*filled[-1])

perfect_energies, perfect_states = ring_solution(t1)
assert len(inside_indices(perfect_energies)) == 0
assert np.isclose(np.min(np.abs(perfect_energies)), g, atol=1e-8)
perfect_order = ring_bond_order(perfect_states)
assert len(inside_indices(ring_solution(1.2*t1)[0])) == 0
cut_energies = ring_solution(0.0)[0]
cut_inside = cut_energies[inside_indices(cut_energies)]
assert len(cut_inside) == 2 and np.allclose(cut_inside, 0, atol=1e-8)

bare_coupling = brentq(lambda t: host_level(t) - V, 0.01, t1 - 0.01)
stretches = [0.20, 0.40]
stretched_couplings = [t1/(1 + x)**2 for x in stretches]
for t in [0.3, bare_coupling] + stretched_couplings:
    energies, states = ring_solution(t)
    inside = inside_indices(energies)
    assert len(inside) == 2
    level = host_level(t)
    assert np.allclose(energies[inside], [-level, level], atol=1e-6)
    assert level < t and level < g
    upper = states[:, inside[1]]
    decay = (level - t)*t1/(t2*t)
    assert abs(decay) < 1
    assert np.isclose(upper[2]/upper[0], decay, atol=1e-5)
    weight = upper[0]**2 + upper[-1]**2
    slope = (host_level(t + 1e-4) - host_level(t - 1e-4))/2e-4
    assert np.isclose(weight, slope, atol=1e-5)
    if t == bare_coupling:
        host_weight = weight
        host_decay = decay
        weak_order = ring_bond_order(states)
assert 0 < weak_order < perfect_order
assert all(t > g for t in stretched_couplings)

# ---------- Pair with electron repulsion ----------
lower = np.array([[0., 1.], [0., 0.]])
parity = np.diag([1., -1.])
identity = np.eye(2)
annihilate = []
for position in range(4):
    operator = np.array([[1.]])
    for site in range(4):
        factor = (parity if site < position else
                  lower if site == position else identity)
        operator = np.kron(operator, factor)
    annihilate.append(operator)
up1, down1, up2, down2 = [c.T @ c for c in annihilate]
n1, n2 = up1 + down1, up2 + down2
electron_count = np.rint(np.diag(n1 + n2)).astype(int)
spin_z = np.diag(up1 + up2 - down1 - down2)/2
transfer = sum(annihilate[i].T @ annihilate[i + 2] for i in (0, 1))
transfer = transfer + transfer.T

def sector(number, v, u, w, spin=None):
    h = -v*transfer + u*(up1@down1 + up2@down2) + w*n1@n2
    chosen = electron_count == number
    if spin is not None:
        chosen = chosen & np.isclose(spin_z, spin)
    index = np.flatnonzero(chosen)
    energies, states = np.linalg.eigh(h[np.ix_(index, index)])
    return energies, states, index

def charge_levels(v, u, w):
    ground = [sector(n, v, u, w)[0][0] for n in range(5)]
    return np.diff(ground) - (u/2 + w)

def half_separation(v, u, w):
    levels = charge_levels(v, u, w)
    return (levels[2] - levels[1])/2

def root_term(v, u, w):
    return np.sqrt((u - w)**2/4 + 4*v**2)

for v, u, w in [(V, U, 0), (V, U, U), (0.4, 0.7, 0.2), (0.1, 0.6, 0.3)]:
    inner = w/2 - v + root_term(v, u, w)
    outer = v + u/2 + w
    assert np.allclose(charge_levels(v, u, w),
                       [-outer, -inner, inner, outer])
    energies, states, index = sector(2, v, u, w, 0)
    ground = states[:, 0]
    order = ground @ transfer[np.ix_(index, index)] @ ground / 2
    assert np.isclose(order, 2*v/root_term(v, u, w))
    triplet = sector(2, v, u, w, 1)[0][0]
    assert np.isclose(triplet - energies[0],
                      root_term(v, u, w) - (u - w)/2)

dangling_levels = charge_levels(0, U, 0)[1:3]
assert np.allclose(dangling_levels, [-U/2, U/2])
assert np.allclose(dangling_levels, pair_levels)
inner_levels = charge_levels(V, U, 0)[1:3]
outer_distance = charge_levels(V, U, 0)[3]
outer_distance_w = charge_levels(V, U, U)[3]
lookalike_U = 2*half_separation(V, U, 0)
assert np.allclose(charge_levels(0, lookalike_U, 0)[1:3], inner_levels)

w_scan = np.linspace(0, U, 21)
separations = np.array([half_separation(V, U, w) for w in w_scan])
assert np.all(np.diff(separations) > 0)
assert np.all(separations <= U/2 + V + 1e-10)
assert separations[-1] < g
critical_V = brentq(lambda v: half_separation(v, U, 0) - g, 0.2, 1.0)
assert np.isclose(critical_V, (g + np.sqrt(4*g**2 - 0.75*U**2))/3)
for v in np.linspace(0.01, 1.0, 50):
    assert (half_separation(v, U, 0) < g) == (v < critical_V)

energies, states, index = sector(2, V, U, 0, 0)
ground = states[:, 0]
pair_order = ground @ transfer[np.ix_(index, index)] @ ground / 2
splitting = sector(2, V, U, 0, 1)[0][0] - energies[0]

def mean_spin_square(v, u, w):
    values, weights = [], []
    reference = sector(2, v, u, w)[0][0]
    for spin in (-1, 0, 1):
        for energy in sector(2, v, u, w, spin)[0]:
            values.append(spin**2)
            weights.append(np.exp(-(energy - reference)/kT))
    return np.dot(values, weights)/np.sum(weights)

spin_ratio = mean_spin_square(V, U, 0)/0.5
assert np.isclose(spin_ratio, 4/(3 + np.exp(splitting/kT)), rtol=1e-6)
for number in (1, 3):
    doublet = sector(number, V, U, 0)[0]
    assert np.isclose(doublet[0], doublet[1])
    assert doublet[2] - doublet[0] > 0.1
    energies, states, index = sector(number, V, U, 0, 0.5)
    spin_on_first = np.diag(up1 - down1)[index]/2
    assert np.isclose(states[:, 0]**2 @ spin_on_first, 0.25)

# ---------- Worked numbers ----------
def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())

print("Level positions are above the valence edge unless stated.")
show("Gap", gap, "eV")
show("Half gap", g, "eV")
show("Effective coupling V", V, "eV")
show("On-site repulsion U", U, "eV")
show("Temperature", temperature, "K", 0)
show("Thermal energy", kT, "eV", 5)
show("Stretched bond, lower one-electron level", g+pair_levels[0], "eV")
show("Stretched bond, upper one-electron level", g+pair_levels[1], "eV")
show("Dangling bond, lower charge level", g+dangling_levels[0], "eV")
show("Dangling bond, upper charge level", g+dangling_levels[1], "eV")
show("Stretched bond with U, lower level", g+inner_levels[0], "eV")
show("Stretched bond with U, upper level", g+inner_levels[1], "eV")
show("Half-separation with U, W=0", separations[0], "eV")
show("Half-separation with W=U", separations[-1], "eV")
show("Largest V for both levels inside, W=0", critical_V, "eV")
show("Dangling-bond U with same two levels", lookalike_U, "eV")
show("Outer charge levels from midgap, W=0", outer_distance, "eV")
show("Outer charge levels from midgap, W=U", outer_distance_w, "eV")
show("Bond order of interacting pair", pair_order)
show("Singlet-triplet splitting, W=0", splitting, "eV")
print(f"Spin signal / two free spins: {spin_ratio:.2e}")
show("Assumed overlap S", overlap)
show("Lower level from midgap with overlap", overlap_levels[0], "eV")
show("Upper level from midgap with overlap", overlap_levels[1], "eV")
show("Assumed effective-orbital half-difference D", D, "eV")
show("Upper level from midgap with D", unequal_levels[1], "eV")
show("Larger one-electron share with D", larger_share)
show("Allowed gap-centre shift for V, U=0", g - V, "eV")
show("Host normal bond t1", t1, "eV")
show("Host on-atom coupling t2", t2, "eV")
show("Bare bond giving host level V", bare_coupling, "eV")
show("Host level weight on the two hybrids", host_weight)
show("Host amplitude ratio per cell", host_decay)
show("Host bond order, normal bond", perfect_order)
show("Host bond order, weakened bond", weak_order)
show("Rough normal bond length", bond_length, "nm")
for stretch, coupling in zip(stretches, stretched_couplings):
    name = f"{100*stretch:.0f}% stretch"
    show(name + ", length", bond_length*(1 + stretch), "nm")
    show(name + ", bare coupling", coupling, "eV")
    show(name + ", level from midgap", host_level(coupling), "eV")
    show(name + ", depth from band edge", g-host_level(coupling), "eV")
show("Inverse-square estimate of length for bare coupling = half gap",
     bond_length*np.sqrt(t1/g), "nm")
show("Inverse-square estimate of length for host level V",
     bond_length*np.sqrt(t1/bare_coupling), "nm")
print("PASS")
```

It prints:

```
Level positions are above the valence edge unless stated.
Gap: 1.100 eV
Half gap: 0.550 eV
Effective coupling V: 0.250 eV
On-site repulsion U: 0.500 eV
Temperature: 300 K
Thermal energy: 0.02585 eV
Stretched bond, lower one-electron level: 0.300 eV
Stretched bond, upper one-electron level: 0.800 eV
Dangling bond, lower charge level: 0.300 eV
Dangling bond, upper charge level: 0.800 eV
Stretched bond with U, lower level: 0.241 eV
Stretched bond with U, upper level: 0.859 eV
Half-separation with U, W=0: 0.309 eV
Half-separation with W=U: 0.500 eV
Largest V for both levels inside, W=0: 0.520 eV
Dangling-bond U with same two levels: 0.618 eV
Outer charge levels from midgap, W=0: 0.500 eV
Outer charge levels from midgap, W=U: 1.000 eV
Bond order of interacting pair: 0.894
Singlet-triplet splitting, W=0: 0.309 eV
Spin signal / two free spins: 2.58e-05
Assumed overlap S: 0.100
Lower level from midgap with overlap: -0.227 eV
Upper level from midgap with overlap: 0.278 eV
Assumed effective-orbital half-difference D: 0.100 eV
Upper level from midgap with D: 0.269 eV
Larger one-electron share with D: 0.686
Allowed gap-centre shift for V, U=0: 0.300 eV
Host normal bond t1: 3.000 eV
Host on-atom coupling t2: 2.450 eV
Bare bond giving host level V: 0.786 eV
Host level weight on the two hybrids: 0.289
Host amplitude ratio per cell: -0.835
Host bond order, normal bond: 0.803
Host bond order, weakened bond: 0.534
Rough normal bond length: 0.235 nm
20% stretch, length: 0.282 nm
20% stretch, bare coupling: 2.083 eV
20% stretch, level from midgap: 0.508 eV
20% stretch, depth from band edge: 0.042 eV
40% stretch, length: 0.329 nm
40% stretch, bare coupling: 1.531 eV
40% stretch, level from midgap: 0.429 eV
40% stretch, depth from band edge: 0.121 eV
Inverse-square estimate of length for bare coupling = half gap: 0.549 nm
Inverse-square estimate of length for host level V: 0.459 nm
PASS
```
